\section*{Question: subthreshold swing of an n-channel MOSFET with a phosphorus counter-doped surface layer}

I have a model n-channel silicon MOSFET in a p-well. Phosphorus has been put into the surface, and it outnumbers the acceptors there, so the top layer is net n-type. How do I calculate the subthreshold swing $S$ when the doping under the gate even changes sign? The data are:

\begin{itemize}
\item temperature $T=300$ K, source tied to the p-well;
\item gate oxide thickness $t_{ox}=3$ nm, with an assumed relative permittivity of 3.9;
\item relative permittivity of silicon 11.7 (compiled value, Ioffe Institute, 300 K);
\item uniform acceptor density of the well, $N_a$: 10¹⁸ cm$^{-3}$;
\item uniform phosphorus density $N_P$ from the oxide interface down to $d=20$ nm, and none below: 1.2 × 10¹⁸ cm$^{-3}$;
\item surface potential at the operating point $\psi_s=0.8$ V, measured from the neutral well.
\end{itemize}

I would like to know:

\begin{enumerate}
\item[(a)] What is $S$ without the phosphorus?
\item[(b)] What is $S$ with the phosphorus layer?
\item[(c)] What happens if the same phosphorus dose sits as a sheet directly at the oxide interface?
\item[(d)] Suppose the well is made heavier, with an acceptor density $N_H$ of 10¹⁹ cm$^{-3}$, and phosphorus compensates it completely down to $x_s=40$ nm. What is $S$ then, and what does it become in the limit of a very heavy well?
\end{enumerate}

Please compare all cases at the same $\psi_s$.

\section*{Answer}

The swing depends on the doping through one length, the depth $W$ of the depletion edge. The sign of the doping near the surface enters through its effect on $W$.

\subsection*{Premises and conventions}

Let $x$ be the depth below the oxide interface and $N(x)$ the net acceptor density, which is negative where phosphorus prevails. The treatment is one-dimensional. All dopants are ionised, the semiconductor is depleted for $0<x<W$, and it is neutral below $W$. The device is in weak inversion, and the electron charge is left out of the electrostatics. The charge of interface traps does not change with gate voltage.

For the current I take
\begin{equation}
I_D=I_0\,e^{\psi_s/V_t},\qquad V_t=\frac{kT}{q},
\end{equation}
with $I_0$ independent of gate voltage. This form presupposes that the electrons gather at the oxide interface, which is checked in part (b).

\subsection*{Depletion capacitance for any profile}

The field, counted positive into the silicon, vanishes at $W$. Gauss's law gives
\begin{equation}
E(x)=\frac{q}{\varepsilon_s}\int_x^W N(x')\,dx'.
\end{equation}
Integrating $E$ from $0$ to $W$ and exchanging the order of integration gives the surface potential:
\begin{equation}
\psi_s=\frac{q}{\varepsilon_s}\int_0^W x\,N(x)\,dx .
\end{equation}
The magnitude of the net negative depletion charge per area is
\begin{equation}
Q_d=q\int_0^W N(x)\,dx .
\end{equation}
Now let the depletion edge move by $dW$. The two changes are
\begin{equation}
dQ_d=q\,N(W)\,dW,\qquad d\psi_s=\frac{q}{\varepsilon_s}\,W\,N(W)\,dW ,
\end{equation}
and, with $N(W)>0$, their ratio is
\begin{equation}
C_d=\frac{dQ_d}{d\psi_s}=\frac{\varepsilon_s}{W}.
\end{equation}
The doping between the surface and $W$ has dropped out, because the added charge appears at the edge.

\subsection*{From capacitance to swing}

With $C_{ox}=\varepsilon_{ox}/t_{ox}$, the gate voltage is
\begin{equation}
V_G=V_0+\psi_s+\frac{Q_d}{C_{ox}},
\end{equation}
where $V_0$ collects the work-function difference between gate and well and the fixed oxide charge. I keep $V_0$ the same in all cases. Differentiation gives
\begin{equation}
m=\frac{dV_G}{d\psi_s}=1+\frac{C_d}{C_{ox}}=1+\frac{\ell}{W},\qquad
\ell=\frac{\varepsilon_s t_{ox}}{\varepsilon_{ox}} .
\end{equation}
Since $\log_{10}I_D$ rises by $d\psi_s/(V_t\ln 10)$, the swing is
\begin{equation}
S=\frac{dV_G}{d\log_{10}I_D}=m\,V_t\ln 10 .
\end{equation}
The two constants needed below are
\begin{equation}
\ell=\frac{11.7}{3.9}\times 3\ \mathrm{nm}=9.00\ \mathrm{nm},
\qquad V_t\ln 10=59.5\ \mathrm{mV}.
\end{equation}

\subsection*{Depletion depth with an implant}

Write the profile as a uniform background $N_a$ plus an implant that lies entirely above $W$. Let $D_I$ be its dose, positive for acceptors and negative for donors, and let $x_c$ be its centroid. The first moment of the implant is $D_I x_c$, so
\begin{equation}
\psi_s=\frac{q}{\varepsilon_s}\left(\frac{N_aW^2}{2}+D_Ix_c\right),
\end{equation}
and therefore
\begin{equation}
W^2=\frac{2\varepsilon_s}{qN_a}\left(\psi_s-\frac{qD_Ix_c}{\varepsilon_s}\right).
\end{equation}
Phosphorus of dose $D_P$ has $D_I=-D_P$. This turns the correction positive:
\begin{equation}
W^2=\frac{2\varepsilon_s}{qN_a}\,\psi_s+\frac{2D_Px_c}{N_a}.
\end{equation}
At fixed $\psi_s$, counter-doping below the interface pushes the depletion edge deeper and lowers $S$.

\subsection*{(a) Well without phosphorus}

For the given well, $2\varepsilon_s/(qN_a)=1293$ nm$^2$/V. Hence
\begin{equation}
W_a^2=1293\ \frac{\mathrm{nm^2}}{\mathrm{V}}\times 0.8\ \mathrm{V}
=1035\ \mathrm{nm^2},\qquad W_a=32.2\ \mathrm{nm}.
\end{equation}
The slope factor and swing follow:
\begin{equation}
m_a=1+\frac{9.00\ \mathrm{nm}}{32.2\ \mathrm{nm}}=1.280,
\qquad S_a=76.2\ \mathrm{mV/decade}.
\end{equation}

\subsection*{(b) Phosphorus surface layer}

The layer is a box, so $D_P=N_Pd$ and $x_c=d/2=10.0$ nm. It is convenient to express the dose as a length:
\begin{equation}
\frac{D_P}{N_a}=\frac{N_P}{N_a}\,d=1.20\times 20\ \mathrm{nm}=24.0\ \mathrm{nm}.
\end{equation}
The depletion depth is then
\begin{equation}
\begin{aligned}
W_b^2&=1035\ \mathrm{nm^2}
+2\,(24.0\ \mathrm{nm})(10.0\ \mathrm{nm})\\
&=1515\ \mathrm{nm^2},\qquad W_b=38.9\ \mathrm{nm}.
\end{aligned}
\end{equation}
This exceeds $d$, so the whole phosphorus layer is depleted, as the formula requires.

The position of the channel needs a second check. The surface field is
\begin{equation}
E(0)=\frac{q}{\varepsilon_s}\left(N_aW_b-D_P\right),
\end{equation}
which is positive because $W_b>D_P/N_a$. Within the net n-type layer $E$ increases with depth. Below the layer it falls to zero at $W_b$ without changing sign. The potential therefore has its maximum at the oxide interface, and that is where the electron density is highest.

The swing is
\begin{equation}
m_b=1+\frac{9.00\ \mathrm{nm}}{38.9\ \mathrm{nm}}=1.231,
\qquad S_b=73.3\ \mathrm{mV/decade}.
\end{equation}
The phosphorus layer has lowered $S$ by 2.89 mV/decade.

\textbf{A check over a full decade.} Lower $\psi_s$ by $V_t\ln 10$, which reduces the current tenfold. The depletion edge retreats from 38.9 nm to 37.9 nm, and the phosphorus charge cancels in the difference of $Q_d$. The required gate swing is
\begin{equation}
\Delta V_G=V_t\ln 10+\frac{qN_a\,\Delta W}{C_{ox}}=73.5\ \mathrm{mV}.
\end{equation}
This is slightly above the local value $S_b$, because $W$ is smaller, and $m$ larger, throughout the decade below the operating point.

\subsection*{(c) The same dose at the interface}

A sheet at the interface has $x_c=0$. Its first moment vanishes, so $W_c=W_a$ and
\begin{equation}
S_c=S_a=76.2\ \mathrm{mV/decade}.
\end{equation}
The sheet does change $Q_d$, and with it the gate voltage that produces the given $\psi_s$:
\begin{equation}
V_{G,c}-V_{G,a}=-\frac{qD_P}{C_{ox}}=-0.334\ \mathrm{V}.
\end{equation}
For the layer of part (b), the depletion edge also moves, and the added acceptor charge offsets part of the phosphorus charge:
\begin{equation}
V_{G,b}-V_{G,a}=\frac{q\left[N_a(W_b-W_a)-D_P\right]}{C_{ox}}=-0.240\ \mathrm{V}.
\end{equation}
Equal doses thus give different voltage shifts and different swings when their centroids differ.

\subsection*{(d) Retrograde profile and its ground-plane limit}

Complete compensation means $N=0$ for $0<x<x_s$ and $N=N_H$ below. In the implant formula the background is now $N_H$, the phosphorus dose is $N_Hx_s$, and the centroid is $x_s/2$. The result is
\begin{equation}
W_d^2=x_s^2+\frac{2\varepsilon_s\psi_s}{qN_H}.
\end{equation}
With the data,
\begin{equation}
W_d^2=(40\ \mathrm{nm})^2+103.5\ \mathrm{nm^2},
\qquad W_d=41.3\ \mathrm{nm},
\end{equation}
and the swing is
\begin{equation}
m_d=1+\frac{9.00\ \mathrm{nm}}{41.3\ \mathrm{nm}}=1.218,
\qquad S_d=72.5\ \mathrm{mV/decade}.
\end{equation}

As $N_H\to\infty$ at fixed $\psi_s$, the depletion edge is pinned at $x_s$. The charge explains what this does to the bias dependence:
\begin{equation}
Q_d=qN_H(W_d-x_s)=\frac{2\varepsilon_s\psi_s}{W_d+x_s}\;\longrightarrow\;\frac{\varepsilon_s\psi_s}{x_s}.
\end{equation}
In the limit $Q_d$ is proportional to $\psi_s$, as on a parallel-plate capacitor of thickness $x_s$. The slope factor is then independent of bias:
\begin{equation}
m_\infty=1+\frac{\varepsilon_s t_{ox}}{\varepsilon_{ox}x_s}=1.225,
\qquad S_\infty=72.9\ \mathrm{mV/decade}.
\end{equation}

The finite well already shows the trend. If $\psi_s$ drops from 0.8 V to 0.7 V, the swing of the uniform well in part (a) rises by 1.15 mV/decade, whereas that of the retrograde well rises by 0.0496 mV/decade.

\subsection*{Results at the common surface potential}

\begin{center}
\begin{tabular}{lccc}
Profile & $W$ (nm) & $m$ & $S$ (mV/decade)\\
\hline
(a) uniform well & 32.2 & 1.280 & 76.2\\
(b) phosphorus layer & 38.9 & 1.231 & 73.3\\
(c) phosphorus sheet at interface & 32.2 & 1.280 & 76.2\\
(d) compensated layer, heavy well & 41.3 & 1.218 & 72.5\\
(d) ground-plane limit & 40 & 1.225 & 72.9\\
\end{tabular}
\end{center}

To treat another profile under the same premises, find $W$ from the first moment of the net doping, confirm that $E(x)$ stays positive down to $W$, and insert $W$ into $S=(1+\ell/W)\,V_t\ln 10$.